# When the Dudarev correction vanishes, and how it shifts levels: a numerical check

```python
# RESULT UNDER TEST
# The Dudarev energy E_U = (U_eff/2) sum_spin Tr(n - n n), U_eff = U - J > 0,
# vanishes for idempotent occupation matrices n. Its potential
# V = U_eff (1/2 - n) is -U_eff/2 on full and +U_eff/2 on empty localised
# orbitals. With the rest of the Hamiltonian fixed, a Kohn-Sham level moves by
# the full amount if its state lies wholly in the full, or wholly in the empty,
# localised orbitals. Levels hybridised with other orbitals move less here,
# except that Coulomb feedback, which changes the rest, can move them further.
# U, J: averaged Coulomb and exchange energies; P: projector on occupied states.
# Energies are in eV. Model parameters are round, illustrative values. The order
# of the site hoppings, and with it the filled xy level, is a choice of the
# model; it does not follow from the geometry of a five-coordinate Ti site.
from itertools import combinations
import numpy as np
from scipy import constants
from scipy.special import eval_legendre

rng = np.random.default_rng(7)
U, J = 5.0, 1.0
U_eff = U - J


def random_complex(rows, cols):
    return rng.normal(size=(rows, cols)) + 1j * rng.normal(size=(rows, cols))


def random_unitary(size):
    return np.linalg.qr(random_complex(size, size))[0]


def dudarev_energy(n, strength=U_eff):
    return 0.5 * strength * np.trace(n - n @ n).real


def dudarev_potential(n, strength=U_eff):
    return strength * (0.5 * np.eye(len(n)) - n)


# --- Many-electron origin: enumerate all configurations of two determinants.
def number_distribution(orbitals, n_local):
    size, electrons = orbitals.shape
    prob = np.zeros(n_local + 1)
    for sites in combinations(range(size), electrons):
        count = sum(s < n_local for s in sites)
        prob[count] += abs(np.linalg.det(orbitals[list(sites)])) ** 2
    return prob


def averaged_interaction(up, down):
    total = up + down
    return (0.5 * U * total * (total - 1)
            - 0.5 * J * (up * (up - 1) + down * (down - 1)))


n_local = 3
orb = [random_unitary(6)[:, :k] for k in (3, 2)]
prob = [number_distribution(c, n_local) for c in orb]
assert all(abs(p.sum() - 1) < 1e-12 for p in prob)
mean = [p @ np.arange(n_local + 1) for p in prob]
interaction = sum(prob[0][a] * prob[1][b] * averaged_interaction(a, b)
                  for a in range(n_local + 1) for b in range(n_local + 1))
from_definition = interaction - averaged_interaction(*mean)
from_matrix = sum(dudarev_energy(c[:n_local] @ c[:n_local].conj().T)
                  for c in orb)
assert abs(from_definition - from_matrix) < 1e-10

# --- Potential: derivative of the energy under a change of the orbitals.
c, change, h = orb[0], random_complex(6, 3), 1e-5


def energy_of_orbitals(coeff):
    local = coeff[:n_local]
    return dudarev_energy(local @ local.conj().T)


numeric = (energy_of_orbitals(c + h * change)
           - energy_of_orbitals(c - h * change)) / (2 * h)
local = c[:n_local]
v_local = dudarev_potential(local @ local.conj().T)
analytic = 2 * np.trace(change[:n_local].conj().T @ v_local @ local).real
assert abs(numeric - analytic) < 1e-6

# --- Idempotent case: localised space = 2 full + 2 empty orbitals, all mixed.
basis = random_unitary(8)
occ, emp = basis[:, :4], basis[:, 4:]


def random_hermitian(size):
    a = random_complex(size, size)
    return 0.5 * (a + a.conj().T)


h0 = (occ @ (random_hermitian(4) - 10 * np.eye(4)) @ occ.conj().T
      + emp @ (random_hermitian(4) + 10 * np.eye(4)) @ emp.conj().T)
projector = occ @ occ.conj().T
full_part = occ @ random_unitary(4)[:, :2]
empty_part = emp @ random_unitary(4)[:, :2]
local_idem = np.hstack([full_part, empty_part]) @ random_unitary(4)
local_generic = random_unitary(8)[:, :4]


def corrected_system(local_orbitals):
    n = local_orbitals.conj().T @ projector @ local_orbitals
    ham = h0 + (local_orbitals @ dudarev_potential(n)
                @ local_orbitals.conj().T)
    e, v = np.linalg.eigh(ham)
    new_projector = v[:, :4] @ v[:, :4].conj().T
    return dudarev_energy(n), e, np.linalg.norm(new_projector - projector)


e_bare = np.linalg.eigvalsh(h0)
e_idem, levels_idem, change_idem = corrected_system(local_idem)
e_generic, _, change_generic = corrected_system(local_generic)
shift = levels_idem - e_bare
assert abs(e_idem) < 1e-10 and change_idem < 1e-10
assert e_generic > 0.01 and change_generic > 1e-4
assert np.all(shift[:4] < 1e-10) and np.all(shift[:4] > -U_eff / 2 - 1e-10)
assert np.all(shift[4:] > -1e-10) and np.all(shift[4:] < U_eff / 2 + 1e-10)
assert abs(shift[:4].sum() + U_eff) < 1e-9
assert abs(shift[4:].sum() - U_eff) < 1e-9

# --- Surface metal site: each d orbital hybridises with one ligand orbital.
names = ["xy", "xz", "yz", "z2", "x2-y2"]
d_level, exchange_split = 4.0, 0.6
hop_five = np.array([0.5, 1.0, 1.2, 1.7, 2.2])
hop_six = np.array([0.5, 1.0, 1.2, 2.2, 2.2])
fill_upper = np.zeros((2, 5))
fill_upper[0, 0] = 1.0          # the extra electron: spin up, xy
spin_shift = np.array([[-0.5], [0.5]]) * exchange_split


def metal_site(strength, hops, coulomb=0.0, start=None):
    """Self-consistent site; coulomb adds feedback relative to start."""
    n = fill_upper.copy() if start is None else start.copy()
    n_ref = n.sum()
    for _ in range(1000):
        ham = np.zeros((2, 5, 2, 2))
        ham[..., 0, 0] = (d_level + spin_shift + strength * (0.5 - n)
                          + coulomb * (n.sum() - n_ref))
        ham[..., 0, 1] = ham[..., 1, 0] = hops
        e, v = np.linalg.eigh(ham)
        weight = v[..., 0, :] ** 2
        new = weight[..., 0] + fill_upper * weight[..., 1]
        if np.max(abs(new - n)) < 1e-12:
            break
        n = 0.5 * n + 0.5 * new
    else:
        raise AssertionError("site not converged")
    upper = e[..., 1]
    homo = max(e[..., 0].max(), upper[0, 0])
    lumo = upper[fill_upper == 0].min()
    assert homo < lumo          # the assumed filling is the lowest one
    e_u = 0.5 * strength * np.sum(n * (1 - n))
    # This total applies to runs without Coulomb feedback.
    total = (e[..., 0].sum() + upper[0, 0]
             - np.sum(strength * (0.5 - n) * n) + e_u)
    return dict(n=n, upper=upper, weight=weight[..., 1], e_u=e_u,
                total=total, gap=lumo - homo)


ideal = metal_site(U_eff, np.zeros(5))
ideal_shift = ideal["upper"] - (d_level + spin_shift)
assert abs(ideal_shift[0, 0] + U_eff / 2) < 1e-10
assert np.allclose(ideal_shift[fill_upper == 0], U_eff / 2, atol=1e-10)
assert abs(ideal["e_u"]) < 1e-10

bare = metal_site(0.0, hop_five)
corr = metal_site(U_eff, hop_five)
feedback = metal_site(U_eff, hop_five, coulomb=U, start=bare["n"])
site_shift = corr["upper"] - bare["upper"]
assert np.all(abs(site_shift) < U_eff / 2)

small = 1e-4
slope = (metal_site(small, hop_five)["upper"] - bare["upper"]) / small
first_order = (0.5 - bare["n"]) * bare["weight"]
assert np.max(abs(slope - first_order)) < 1e-3

step = 1e-3
energy_slope = (metal_site(U_eff + step, hop_five)["total"]
                - metal_site(U_eff - step, hop_five)["total"]) / (2 * step)
assert abs(energy_slope - corr["e_u"] / U_eff) < 1e-6

five_change = corr["total"] - bare["total"]
six_change = (metal_site(U_eff, hop_six)["total"]
              - metal_site(0.0, hop_six)["total"])

# --- Anisotropy: d-shell Coulomb integrals by quadrature over the sphere.
z, wz = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(16) / 16
zz, pp = np.meshgrid(z, phi, indexing="ij")
weights = np.repeat(wz, 16) * 2 * np.pi / 16
zz, pp = zz.ravel(), pp.ravel()
xx = np.sqrt(1 - zz**2) * np.cos(pp)
yy = np.sqrt(1 - zz**2) * np.sin(pp)
d_orb = np.array([xx * yy, xx * zz, yy * zz, 3 * zz**2 - 1, xx**2 - yy**2])
d_orb /= np.sqrt((d_orb**2) @ weights)[:, None]
cosine = np.outer(xx, xx) + np.outer(yy, yy) + np.outer(zz, zz)
ratio_f4_f2 = 0.625
f2 = 14 * J / (1 + ratio_f4_f2)
slater = {0: U, 2: f2, 4: ratio_f4_f2 * f2}
kernel = sum(f * eval_legendre(k, cosine) for k, f in slater.items())
pair = d_orb[:, None] * d_orb[None] * weights
direct = np.einsum("aap,pq,bbq->ab", pair, kernel, pair, optimize=True)
exchange = np.einsum("abp,pq,abq->ab", pair, kernel, pair, optimize=True)
assert abs(direct.mean() - U) < 1e-10
assert abs((direct - exchange).sum() / 20 - U_eff) < 1e-10
split_up = (direct - exchange)[0, 1:]
split_down = direct[0] - J
assert abs(split_up.mean() - U_eff) < 1e-10
assert abs(split_down.mean() - U_eff) < 1e-10

# --- Metal-metal hopping: body-centred slab, periodic in the plane.
sites = np.array([(x, y, k) for k in range(8)
                  for x in range(k % 2, 8, 2) for y in range(k % 2, 8, 2)])
d = sites[:, None] - sites[None]
near = ((abs(d[..., 2]) == 1) & np.isin(d[..., 0] % 8, [1, 7])
        & np.isin(d[..., 1] % 8, [1, 7])).astype(float)
neighbours = near[0].sum()


def trapped_electron(hop):
    n = np.zeros(len(sites))
    n[0] = 1.0                  # start on a surface site
    for _ in range(500):
        e, v = np.linalg.eigh(-hop * near + np.diag(U_eff * (0.5 - n)))
        new = v[:, 0] ** 2
        if np.max(abs(new - n)) < 1e-11:
            break
        n = new
    else:
        raise AssertionError("slab not converged")
    energy = -hop * v[:, 0] @ near @ v[:, 0] + 0.5 * U_eff * np.sum(n - n**2)
    return energy, n[0], e[1] - e[0]


weak = 0.02
weak_energy, weak_n, _ = trapped_electron(weak)
assert abs(weak_energy / (-neighbours * weak**2 / U_eff) - 1) < 0.01
assert abs((1 - weak_n) / (neighbours * weak**2 / U_eff**2) - 1) < 0.01
metal_hop = 0.2
trap_energy, trap_n, trap_gap = trapped_electron(metal_hop)
band_e, band_v = np.linalg.eigh(-metal_hop * near)
band_n = band_v[:, 0] ** 2
band_penalty = 0.5 * U_eff * np.sum(band_n - band_n**2)
band_energy = band_e[0] + band_penalty
assert trap_energy < band_energy

temperature = 500.0
kt = constants.k * temperature / constants.e
hartree = constants.physical_constants["Hartree energy in eV"][0]
half_half = dudarev_energy(np.diag([0.5, 0.5]))
assert half_half > 0            # integer trace, yet not idempotent

print(f"U, J, U_eff: {U:.1f}, {J:.1f}, {U_eff:.1f} eV")
print(f"Random determinants, E_U by enumeration: {from_definition:.6f} eV")
print(f"Random determinants, E_U by trace: {from_matrix:.6f} eV")
print(f"Two half-filled orbitals, E_U: {half_half:.3f} eV")
print("Idempotent test, occupied shifts:", np.round(shift[:4], 3), "eV")
print("Idempotent test, empty shifts:", np.round(shift[4:], 3), "eV")
print(f"Idempotent test, sums: {shift[:4].sum():.3f}, "
      f"{shift[4:].sum():.3f} eV")
print(f"Generic local space, E_U: {e_generic:.3f} eV")
print(f"d level above ligand level: {d_level:.1f} eV")
print(f"Exchange splitting of d level: {exchange_split:.1f} eV")
print(f"No hopping, full orbital shift: {ideal_shift[0, 0]:.3f} eV")
print(f"No hopping, empty orbital shift: {ideal_shift[0, 1]:.3f} eV")
print(f"Half of U_eff in hartree: {U_eff / 2 / hartree:.5f} Ha")
print("Spin-up d orbitals: hopping (eV), n before, n after,"
      " level before, level after, shift (eV)")
for m, name in enumerate(names):
    print(f"  {name}: {hop_five[m]:.1f}, {bare['n'][0, m]:.4f}, "
          f"{corr['n'][0, m]:.4f}, {bare['upper'][0, m]:.3f}, "
          f"{corr['upper'][0, m]:.3f}, {site_shift[0, m]:.3f}")
print(f"d weight of filled xy level before, after: "
      f"{bare['weight'][0, 0]:.4f}, {corr['weight'][0, 0]:.4f}")
print(f"Site gap before, after: {bare['gap']:.3f}, {corr['gap']:.3f} eV")
print(f"Site E_U after self-consistency: {corr['e_u']:.3f} eV")
print(f"Total energy change, five ligands: {five_change:.3f} eV")
print(f"Total energy change, six ligands: {six_change:.3f} eV")
print(f"Bias, six minus five, sigma bond only: {six_change - five_change:.3f} eV")
print(f"d electrons before, after: {bare['n'].sum():.3f}, "
      f"{corr['n'].sum():.3f}")
print(f"d electrons with Coulomb feedback: {feedback['n'].sum():.3f}")
print(f"Site gap with Coulomb feedback: {feedback['gap']:.3f} eV")
print(f"Filled xy level with feedback: {feedback['upper'][0, 0]:.3f} eV")
print(f"Slater integrals F2, F4: {slater[2]:.3f}, {slater[4]:.3f} eV")
print("Anisotropic splitting, spin up xz,yz,z2,x2-y2:",
      np.round(split_up, 3), "eV")
print("Anisotropic splitting, spin down xy,xz,yz,z2,x2-y2:",
      np.round(split_down, 3), "eV")
print(f"Slab: sites {len(sites)}, surface neighbours {neighbours:.0f}, "
      f"hopping {metal_hop:.1f} eV")
print(f"Slab trapped electron: n {trap_n:.4f}, energy {trap_energy:.3f} eV")
print(f"Slab gap, trapped level to band: {trap_gap:.3f} eV")
print(f"Slab band state: hopping energy {band_e[0]:.3f}, "
      f"E_U {band_penalty:.3f}, total {band_energy:.3f} eV")
print(f"Thermal energy at {temperature:.0f} K: {kt:.4f} eV")
print(f"Boltzmann factor, site gap before: {np.exp(-bare['gap'] / kt):.2e}")
print(f"exp(-spacing/kT), slab levels, not a thermal population: {np.exp(-trap_gap / kt):.2e}")
print("verified")
```

Running it gives:

```
U, J, U_eff: 5.0, 1.0, 4.0 eV
Random determinants, E_U by enumeration: 1.059243 eV
Random determinants, E_U by trace: 1.059243 eV
Two half-filled orbitals, E_U: 1.000 eV
Idempotent test, occupied shifts: [-1.438 -1.435 -1.042 -0.085] eV
Idempotent test, empty shifts: [0.206 1.091 1.746 0.957] eV
Idempotent test, sums: -4.000, 4.000 eV
Generic local space, E_U: 1.347 eV
d level above ligand level: 4.0 eV
Exchange splitting of d level: 0.6 eV
No hopping, full orbital shift: -2.000 eV
No hopping, empty orbital shift: 2.000 eV
Half of U_eff in hartree: 0.07350 Ha
Spin-up d orbitals: hopping (eV), n before, n after, level before, level after, shift (eV)
  xy: 0.5, 1.0000, 1.0000, 3.766, 1.836, -1.930
  xz: 1.0, 0.0601, 0.0293, 3.953, 5.757, 1.804
  yz: 1.2, 0.0805, 0.0413, 4.055, 5.784, 1.729
  z2: 1.7, 0.1318, 0.0771, 4.362, 5.883, 1.521
  x2-y2: 2.2, 0.1782, 0.1174, 4.724, 6.033, 1.308
d weight of filled xy level before, after: 0.9827, 0.9310
Site gap before, after: 0.187, 3.920 eV
Site E_U after self-consistency: 0.910 eV
Total energy change, five ligands: 1.165 eV
Total energy change, six ligands: 1.294 eV
Bias, six minus five, sigma bond only: 0.129 eV
d electrons before, after: 1.832, 1.493
d electrons with Coulomb feedback: 1.655
Site gap with Coulomb feedback: 3.806 eV
Filled xy level with feedback: 1.054 eV
Slater integrals F2, F4: 8.615, 5.385 eV
Anisotropic splitting, spin up xz,yz,z2,x2-y2: [3.828 3.828 3.484 4.861] eV
Anisotropic splitting, spin down xy,xz,yz,z2,x2-y2: [5.143 3.6   3.6   3.37  4.288] eV
Slab: sites 128, surface neighbours 4, hopping 0.2 eV
Slab trapped electron: n 0.9889, energy -0.041 eV
Slab gap, trapped level to band: 2.497 eV
Slab band state: hopping energy -1.504, E_U 1.979, total 0.476 eV
Thermal energy at 500 K: 0.0431 eV
Boltzmann factor, site gap before: 1.32e-02
exp(-spacing/kT), slab levels, not a thermal population: 6.82e-26
verified
```
